# Rashba anisotropy of a two-dimensional ferromagnet with one or two subbands: a numerical check

```python
"""
Magnetic anisotropy of a parabolic two-dimensional Rashba ferromagnet.
H = c k^2/2 + alpha sigma.(k x z) - Delta sigma.M,  c = hbar^2/m.
M is a unit vector at angle theta from the normal z; Delta is fixed.
A = E(theta=0) - E(theta=90 deg) per area at fixed density n; A > 0: in-plane.
Result under test, to order alpha^2, with n_c = Delta/(pi c):
  one subband occupied:   A = alpha^2 n/(2c) (1 - n/n_c) > 0
  both subbands occupied: A = 0 (to all orders in alpha once mu > Delta).
Units: eV and nm; s = -1 is the lower (majority) subband, s = +1 the upper.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

c = const.hbar**2 / (const.m_e * const.e) * 1e18      # eV nm^2
Delta = 0.5                                           # eV
alpha0 = 0.03                                         # eV nm
n_one, n_two = 1.0, 3.0                               # nm^-2
kT = const.k * 300.0 / const.e                        # eV
to_mJ = const.e * 1e18 * 1e3                          # eV/nm^2 -> mJ/m^2
n_c = Delta / (np.pi * c)
HALF = np.pi / 2

n_phi = 64
phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
gx, gw = np.polynomial.legendre.leggauss(32)
gx, gw = (gx + 1) / 2, gw / 2


def band(s, k, ph, theta, alpha, kind="full", eta=0.0, ellip=0.0):
    """Band energy; 'shift' and 'mix' keep one part of the expansion of h.
    eta: azimuth of M; ellip: relative anisotropy of the inverse mass."""
    p = k * np.sin(theta) * np.sin(ph - eta)
    if kind == "full":
        h = np.sqrt(Delta**2 + alpha**2 * k**2 - 2 * alpha * Delta * p)
    elif kind == "shift":
        h = Delta - alpha * p
    else:
        h = Delta + alpha**2 * (k**2 - p**2) / (2 * Delta)
    return c * k**2 / 2 * (1 + ellip * np.cos(2 * ph)) + s * h


def grand(mu, theta, alpha, **opt):
    """Density and grand potential at T = 0 from the true Fermi contours."""
    dens = omega = 0.0
    for s in (-1, 1):
        if s * Delta >= mu:
            continue
        lo, hi = np.zeros(n_phi), np.full(n_phi, 15.0)
        for _ in range(56):
            mid = (lo + hi) / 2
            inside = band(s, mid, phi, theta, alpha, **opt) < mu
            lo, hi = np.where(inside, mid, lo), np.where(inside, hi, mid)
        kf = (lo + hi) / 2
        k = kf[:, None] * gx
        e = band(s, k, phi[:, None], theta, alpha, **opt)
        measure = 2 * np.pi / n_phi / (4 * np.pi**2)
        dens += measure * np.sum(kf**2) / 2
        omega += measure * np.sum(gw * k * kf[:, None] * (e - mu))
    return dens, omega


def energy(n, theta, alpha, **opt):
    """Ground-state energy per area at fixed density."""
    if n < n_c:
        bracket = (-Delta + 1e-6, Delta - 1e-6)
    else:
        bracket = (Delta + 1e-8, 2.0)
    mu = brentq(lambda x: grand(x, theta, alpha, **opt)[0] - n,
                *bracket, xtol=1e-13)
    if n < n_c:  # the upper subband must really be empty
        assert mu < Delta - alpha**2 / (2 * c)
    return grand(mu, theta, alpha, **opt)[1] + mu * n


def aniso(n, alpha, **opt):
    flat = {key: val for key, val in opt.items() if key != "eta"}
    return energy(n, 0.0, alpha, **flat) - energy(n, HALF, alpha, **opt)


def subbands(n):
    return (n, 0.0) if n < n_c else ((n + n_c) / 2, (n - n_c) / 2)


def a_shift(n, alpha):
    return alpha**2 * n / (2 * c)


def a_mix(n, alpha):
    low, up = subbands(n)
    return -np.pi * alpha**2 * (low**2 - up**2) / (2 * Delta)


def a_one(n, alpha):
    return alpha**2 * n / (2 * c) * (1 - n / n_c)


# Band energies against direct diagonalization of the 2x2 Hamiltonian
rng = np.random.default_rng(1)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
for _ in range(20):
    k, ph, th, az = rng.uniform(0, [6, 2 * np.pi, np.pi, 2 * np.pi])
    kx, ky = k * np.cos(ph), k * np.sin(ph)
    M = (np.sin(th) * np.cos(az), np.sin(th) * np.sin(az), np.cos(th))
    H = (c * k**2 / 2 * np.eye(2) + alpha0 * (ky * sx - kx * sy)
         - Delta * (M[0] * sx + M[1] * sy + M[2] * sz))
    mine = [band(s, k, ph, th, alpha0, eta=az) for s in (-1, 1)]
    assert np.allclose(np.linalg.eigvalsh(H), mine, atol=1e-12)

# Second-order expansion of the spin splitting
a, D, q, p = sp.symbols("a D q p", positive=True)
h = sp.sqrt(D**2 + a**2 * q**2 - 2 * a * D * p)
taylor = sum(sp.diff(h, a, j).subs(a, 0) * a**j / sp.factorial(j)
             for j in range(3))
assert sp.simplify(taylor - (D - a * p + a**2 * (q**2 - p**2) / (2 * D))) == 0

# Second-order law with one subband occupied, and its two parts
tiny = 0.001
for n in (0.3, 1.0, 1.7):
    assert abs(aniso(n, tiny) / a_one(n, tiny) - 1) < 2e-3
for n in (n_one, n_two):
    assert abs(aniso(n, alpha0, kind="shift") / a_shift(n, alpha0) - 1) < 1e-7
    assert abs(aniso(n, tiny, kind="mix") / a_mix(n, tiny) - 1) < 2e-3

# sin^2(theta) law, and equality of fixed-density and fixed-mu anisotropy
e0 = energy(n_one, 0.0, tiny)
for th in (0.4, 0.9, 1.3):
    ratio = (e0 - energy(n_one, th, tiny)) / a_one(n_one, tiny)
    assert abs(ratio - np.sin(th)**2) < 2e-3
mu_one = -Delta + 2 * np.pi * c * n_one
mu_two = np.pi * c * n_two
fixed_mu = grand(mu_one, 0.0, tiny)[1] - grand(mu_one, HALF, tiny)[1]
assert abs(fixed_mu / a_one(n_one, tiny) - 1) < 2e-3


def a_of_mu(mu):
    return alpha0**2 * (Delta**2 - mu**2) / (8 * np.pi * c**2 * Delta)


assert abs(fixed_mu * (alpha0 / tiny)**2 / a_of_mu(mu_one) - 1) < 2e-3

# Both subbands occupied: closed grand potential, no angle dependence
for alpha in (alpha0, 2 * alpha0):
    for mu in (1.02 * Delta, mu_two):
        closed = -(mu**2 + Delta**2 + 2 * alpha**2 * mu / c
                   + 2 * alpha**4 / (3 * c**2)) / (2 * np.pi * c)
        for th in (0.0, 0.7, HALF):
            dens, omega = grand(mu, th, alpha)
            assert abs(omega - closed) < 1e-9
            assert abs(dens - (mu + alpha**2 / c) / (np.pi * c)) < 1e-8
exact_one, exact_two = aniso(n_one, alpha0), aniso(n_two, alpha0)
assert exact_one > 0 and abs(exact_two) < 1e-9
# an elliptic mass keeps the cancellation, for M along either axis
ellip_res = [aniso(n_two, alpha0, ellip=0.3, eta=az) for az in (0.0, HALF)]
assert max(np.abs(ellip_res)) < 1e-9


# Finite temperature: free energy at fixed density from a list of levels
def free_energy(levels, weight, n):
    mu = brentq(lambda x: np.sum(weight * expit((x - levels) / kT)) - n,
                -1.5, 3.0, xtol=1e-12)
    return mu * n - kT * np.sum(
        weight * np.logaddexp(0.0, (mu - levels) / kT))


def aniso_warm(n):
    x, w = np.polynomial.legendre.leggauss(400)
    k, w = 6 * (x + 1), 6 * w
    weight = (w * k)[None, None, :] / (2 * np.pi * n_phi)
    f = [free_energy(np.array([band(s, k[None, :], phi[:, None], th, alpha0)
                               for s in (-1, 1)]), weight, n)
         for th in (0.0, HALF)]
    return f[0] - f[1]


def aniso_lattice(n, spacing, size=800):
    """Square-lattice cosine band with the same mass at its bottom, 300 K."""
    x = 2 * np.pi * np.arange(size) / size
    kin = c / spacing**2 * (2 - np.cos(x)[:, None] - np.cos(x)[None, :])
    rx, ry = np.sin(x)[:, None] / spacing, np.sin(x)[None, :] / spacing
    f = []
    for th in (0.0, HALF):
        split = np.sqrt(Delta**2 + alpha0**2 * (rx**2 + ry**2)
                        - 2 * alpha0 * Delta * ry * np.sin(th))
        f.append(free_energy(np.array([kin - split, kin + split]),
                             1 / (size * spacing)**2, n))
    return f[0] - f[1]


warm_one, warm_two = aniso_warm(n_one), aniso_warm(n_two)
assert warm_one > 0 and abs(warm_two) < 0.01 * warm_one
spacing = 0.25
lat_one, lat_two = (aniso_lattice(n, spacing) for n in (n_one, n_two))
fine_one = aniso_lattice(n_one, 0.1)
fine_two, mid_two = aniso_lattice(n_two, 0.1), aniso_lattice(n_two, 0.2)


def lattice_law(d):
    return -alpha0**2 * Delta**2 * d**2 / (24 * np.pi * c**3)


assert abs(fine_one / warm_one - 1) < 0.10      # small spacing: parabola
assert abs(fine_two / lattice_law(0.1) - 1) < 0.15   # leading order in d^2
assert 3.0 < mid_two / fine_two < 6.0

# Lifetime broadening: Lorentzian average of the anisotropy over energy,
# with the Fermi level (not the density) held at its sharp-band value
gamma = 0.05


def broadened(mu):
    return quad(lambda x: a_of_mu(x) * gamma / np.pi
                / ((x - mu)**2 + gamma**2), -Delta, Delta,
                points=[mu] if abs(mu) < Delta else None)[0]


Ms, thick = 1.4e6, 1.0e-9                       # A/m, m
shape = const.mu_0 * Ms**2 * thick / 2 * 1e3    # mJ/m^2

print(f"hbar^2/m = {c:.5f} eV nm^2")
print(f"half exchange splitting Delta = {Delta:.2f} eV")
print(f"Rashba constant alpha = {alpha0:.3f} eV nm")
print(f"critical density n_c = {n_c:.4f} nm^-2")
print(f"energy gain per electron alpha^2/2c = {alpha0**2/(2*c)*1e3:.3f} meV")
print(f"exact density at mu = Delta: {n_c + alpha0**2/(np.pi*c**2):.4f} nm^-2")
for n, mu in ((n_one, mu_one), (n_two, mu_two)):
    low, up = subbands(n)
    kf = np.sqrt(4 * np.pi * low)
    print(f"--- density n = {n:.1f} nm^-2")
    print(f"lower, upper subband density = {low:.4f}, {up:.4f} nm^-2")
    print(f"Fermi level (alpha = 0) = {mu:.4f} eV")
    print(f"majority k_F = {kf:.3f} nm^-1")
    print(f"alpha k_F/Delta = {alpha0*kf/Delta:.3f} (no unit)")
    print(f"shift part of A = {a_shift(n, alpha0)*1e3:.3f} meV/nm^2")
    print(f"mixing part of A = {a_mix(n, alpha0)*1e3:.3f} meV/nm^2")
    total = a_shift(n, alpha0) + a_mix(n, alpha0)
    print(f"second-order A = {total*1e3 + 0.0:.3f} meV/nm^2")
print("--- main result and neglected effects")
second = a_one(n_one, alpha0)
print(f"n=1: second-order A = {second*to_mJ:.3f} mJ/m^2")
print(f"n=1: all-order A = {exact_one*1e3:.3f} meV/nm^2")
print(f"n=1: higher orders change A by {(exact_one/second-1)*100:.1f} %")
print(f"n=3: all-order |A| = {abs(exact_two)*1e3:.1e} meV/nm^2 (rounding)")
print(f"largest second-order A, at n_c/2 = {a_one(n_c/2, alpha0)*1e3:.3f} meV/nm^2")
print(f"n=1: all-order A at 300 K = {warm_one*1e3:.3f} meV/nm^2")
print(f"n=3: all-order A at 300 K = {warm_two*1e3:.1e} meV/nm^2")
print(f"lattice spacing = {spacing:.2f} nm")
print(f"n=1: lattice A at 300 K = {lat_one*1e3:.3f} meV/nm^2")
print(f"n=3: lattice A at 300 K = {lat_two*1e3:.3f} meV/nm^2")
print(f"n=3: leading lattice law = {lattice_law(spacing)*1e3:.3f} meV/nm^2")
print(f"n=3: lattice A at 300 K = {lat_two*to_mJ:.3f} mJ/m^2")
print(f"broadening half-width = {gamma:.2f} eV")
print(f"Fermi level of n=1: broadened second-order A = {broadened(mu_one)*1e3:.3f} meV/nm^2")
print(f"Fermi level of n=3: broadened second-order A = {broadened(mu_two)*1e3:.3f} meV/nm^2")
print(f"film magnetization = {Ms/1e6:.1f} MA/m, thickness = {thick*1e9:.1f} nm")
print(f"shape anisotropy (in-plane) = {shape:.2f} mJ/m^2")
print("all assertions hold")
```

Running it gives:

```
hbar^2/m = 0.07620 eV nm^2
half exchange splitting Delta = 0.50 eV
Rashba constant alpha = 0.030 eV nm
critical density n_c = 2.0887 nm^-2
energy gain per electron alpha^2/2c = 5.906 meV
exact density at mu = Delta: 2.1380 nm^-2
--- density n = 1.0 nm^-2
lower, upper subband density = 1.0000, 0.0000 nm^-2
Fermi level (alpha = 0) = -0.0212 eV
majority k_F = 3.545 nm^-1
alpha k_F/Delta = 0.213 (no unit)
shift part of A = 5.906 meV/nm^2
mixing part of A = -2.827 meV/nm^2
second-order A = 3.078 meV/nm^2
--- density n = 3.0 nm^-2
lower, upper subband density = 2.5443, 0.4557 nm^-2
Fermi level (alpha = 0) = 0.7182 eV
majority k_F = 5.654 nm^-1
alpha k_F/Delta = 0.339 (no unit)
shift part of A = 17.717 meV/nm^2
mixing part of A = -17.717 meV/nm^2
second-order A = 0.000 meV/nm^2
--- main result and neglected effects
n=1: second-order A = 0.493 mJ/m^2
n=1: all-order A = 3.076 meV/nm^2
n=1: higher orders change A by -0.1 %
n=3: all-order |A| = 2.2e-13 meV/nm^2 (rounding)
largest second-order A, at n_c/2 = 3.084 meV/nm^2
n=1: all-order A at 300 K = 3.049 meV/nm^2
n=3: all-order A at 300 K = 9.1e-05 meV/nm^2
lattice spacing = 0.25 nm
n=1: lattice A at 300 K = 2.826 meV/nm^2
n=3: lattice A at 300 K = -0.520 meV/nm^2
n=3: leading lattice law = -0.422 meV/nm^2
n=3: lattice A at 300 K = -0.083 mJ/m^2
broadening half-width = 0.05 eV
Fermi level of n=1: broadened second-order A = 2.716 meV/nm^2
Fermi level of n=3: broadened second-order A = 0.091 meV/nm^2
film magnetization = 1.4 MA/m, thickness = 1.0 nm
shape anisotropy (in-plane) = 1.23 mJ/m^2
all assertions hold
```
